JAMMING COVERAGE OF DISSOCIATIVE DIMER ADSORPTION

1. MODEL, CONVENTIONS, RESULT

Model system: a stepped platinum contact film is represented by separate straight rows of n equal adsorption sites, 4 ≤ n ≤ 20. A diatomic gas A₂ adsorbs dissociatively.

Rules:
- A molecule needs two vacant neighbouring sites of one row. It puts one atom on each.
- Each vacant neighbouring pair (a bond with both ends vacant) fills at the rate k.
- Atoms neither move nor desorb. No molecule bridges two rows.
- All sites are vacant at t = 0.

Coverage θ is the expected fraction of filled sites. A row is jammed when no vacant pair is left. Isolated vacancies may remain.

Two time variables serve throughout:
τ = kt, s = 1 − exp(−τ).
As t runs from 0 to ∞, s runs from 0 to 1, and ds = exp(−τ) dτ.

Let V(n,s) be the expected number of vacant sites in a row of n. The result to be derived is

V(n,s) = Σ (n − j) (−2s)^j / j!, j = 0 … n−1 (1)
θ(n,t) = 1 − V(n,s)/n.

Jamming is s = 1. For n → ∞ the row becomes the chain:

θ(t) = 1 − exp[−2(1 − exp(−kt))], θ_J = 1 − e⁻² = 0.8647. (2)

The same two methods solve the Bethe lattice, an infinite tree in which every site has z > 2 neighbours:

θ(t) = 1 − [1 + (z−2)s]^(−z/(z−2)), θ_J = 1 − (z−1)^(−z/(z−2)). (3)

For z = 4 this is θ_J = 8/9 = 0.8889.

2. ROUTE A: COUNTING VACANT RUNS

Idea: write rate equations for vacant groups of sites and sum them over positions.

A1. Row equations.
Take a run of m consecutive sites. Let Q(m) be the sum, over all n − m + 1 positions of the run, of the probability that the whole run is vacant. Then Q(1) = V.

A vacant run is lost in two ways:
- One of its m − 1 internal bonds fills.
- A bond from an end site to the next site outside fills. This requires a vacant run of m + 1 sites.

Each run of m + 1 sites contains two runs of m sites, its left part and its right part. In the sum over positions it is therefore counted twice. A run at the end of the row has no outer site there, and no longer run exists to be counted. Hence

dQ(m)/dτ = −(m−1) Q(m) − 2 Q(m+1), Q(n+1) = 0, (4)

with Q(m) = n − m + 1 at τ = 0.

Check at m = 1: dV/dτ = −2Q(2). Each filled pair removes two vacancies.

A2. Solution.
Put Q(m) = exp[−(m−1)τ] R(m). The first term of (4) cancels. The second gains a factor exp(−τ), which ds absorbs:

dR(m)/ds = −2 R(m+1). (5)

Start at the top: R(n) = 1. Integrating downwards with R(m) = n − m + 1 at s = 0 gives

R(m) = Σ (n − m + 1 − j) (−2s)^j / j!, j = 0 … n−m.

Proof by substitution: differentiation lowers j by one and brings out −2. The remaining sum is R(m+1). The value at s = 0 is the term j = 0, which is n − m + 1.

Since V = Q(1) = R(1), this is (1).

A3. Long rows.
Extend the sum in (1) to j = ∞. The full series is

Σ (n − j)(−2s)^j / j! = (n + 2s) exp(−2s).

The added terms start at j = n + 1, because the term j = n is zero. Write j = n + l. Their magnitudes are l (2s)^(n+l)/(n+l)!, with alternating signs. The ratio of successive magnitudes is

[(l+1)/l] · 2s/(n+l+1) ≤ 4/(n+2) < 1 for n ≥ 4.

An alternating series with falling terms is bounded by its first term. So

|V(n,s) − (n + 2s) exp(−2s)| ≤ (2s)^(n+1)/(n+1)!. (6)

Divide by n and let n → ∞: V/n → exp(−2s). This is (2).

A4. Bethe lattice.
Take a connected cluster C of m sites. It has m − 1 internal bonds, since a tree has no loops. Its m sites carry zm bond ends, of which the internal bonds use 2(m−1). The number of outward bonds is

b(m) = zm − 2(m−1) = m(z−2) + 2.

They lead to b(m) different outer sites. The probability P(C) that C is vacant obeys

dP(C)/dτ = −(m−1) P(C) − Σ P(C + outer site), b(m) terms. (7)

Try a solution that depends on m alone, P(m) = P(1) q^(m−1). Then

d ln P(m)/dτ = −(m−1) − [z + (m−1)(z−2)] q.

Compare the part free of m − 1 and the part proportional to m − 1:

d ln P(1)/dτ = −zq, dq/dτ = −q − (z−2)q², q(0) = 1. (8)

With v = 1/q the second equation is linear: dv/dτ = v + (z−2). So v = (z−1) exp(τ) − (z−2), and

q = exp(−τ)/[1 + (z−2)s].

Then d ln P(1)/ds = −z/[1 + (z−2)s], and integration from P(1) = 1 gives

P(1) = [1 + (z−2)s]^(−z/(z−2)).

With θ = 1 − P(1) this is (3). Setting z = 2 in (8) gives q = exp(−τ) and P(1) = exp(−2s), the chain law again.

A5. The trial solution is the required one.
Suppose two solutions of (7), with values in [0, 1], agree at some time τ₀. Let u = τ − τ₀ and σ = 1 − exp(−u). Let D(m) be the largest difference over clusters of m sites, as a least upper bound. Remove the internal-bond term as in A2 and integrate N times:

exp[(m−1)u] D(m) ≤ b(m) b(m+1) … b(m+N−1) · (σ^N/N!) · exp[(m+N−1)u].

From N to N + 1 the right side changes by a factor that tends to (z−2)(exp(u) − 1). For exp(u) < (z−1)/(z−2) this limit is below 1, so the bound tends to zero and D(m) = 0. The allowed step u does not depend on τ₀. Repeated steps cover all times.

3. ROUTE B: FIRST TICKS AND INDEPENDENT BRANCHES

Idea: follow one site and ask through which neighbour it could have been filled. No rate equation for groups of sites is used.

B1. Clocks.
Give every bond an independent clock that ticks at the rate k. At a tick the bond fills if both ends are vacant; otherwise nothing happens. This reproduces the rules of section 1.

After the first tick of a bond at least one of its ends is filled. Later ticks of that bond have no effect. The first tick comes at time τ with density exp(−τ), so its value of s is uniformly distributed between 0 and 1.

B2. One branch.
Let O be the chosen site and c one neighbour. The branch of c is c with all sites behind it, seen from O. While O is vacant, the branch evolves as if O were absent, because ticks on the bond O–c have changed nothing.

Define
f = probability that c is vacant at τ when its branch evolves alone,
g = probability that O has not been filled through c by τ, when c is O's sole neighbour.

O is filled through c if c is vacant at the first tick of O–c. That tick is independent of the branch. Therefore

g = 1 − ∫ exp(−τ′) f(τ′) dτ′ from 0 to τ, or dg/ds = −f. (9)

If O has several neighbours, their branches share no site and no clock. O is vacant at τ if none of the branches has filled it. The probabilities g multiply.

B3. Finite row.
Let g(m) belong to a branch of m sites. Site c has m − 1 sites behind it, so f = g(m−1). With no branch there is no loss: g(0) = 1. Thus

dg(m)/ds = −g(m−1), g(m) = 1 at s = 0,
g(m) = Σ (−s)^a / a!, a = 0 … m. (10)

Site i of the row has i − 1 sites on its left and n − i on its right. Its probability of being vacant is

p(i) = g(i−1) g(n−i). (11)

Sum over i. A product of the terms a (left) and b (right) occurs when a ≤ i − 1 and b ≤ n − i, that is, for i = a+1 … n−b. These are n − a − b positions. Put j = a + b. By the binomial theorem Σ 1/(a! b!) over a + b = j equals 2^j/j!. Hence

V(n,s) = Σ (n − j)(−2s)^j / j!, j = 0 … n−1,

which is (1).

B4. Chain.
For a site far from both ends, both factors in (11) tend to exp(−s). So p = exp(−2s), which is (2).

B5. Bethe lattice.
Every branch is like every other. Site c has z − 1 branches behind it, so f = g^(z−1), and

dg/ds = −g^(z−1), g = [1 + (z−2)s]^(−1/(z−2)).

O has z branches: p = g^z = [1 + (z−2)s]^(−z/(z−2)), which is (3).

The infinite tree is a proper limit. A site at distance l can influence O by time τ if the first ticks along the connecting path come in order, the farthest first. For one path this has probability s^l/l!. There are z(z−1)^(l−1) paths. The product tends to zero as l grows, so cutting the tree at a large distance leaves p unchanged in the limit.

4. NUMBERS AND CONSEQUENCES

Jamming coverage of rows, from (1), beside the long-row form 1 − (1 + 2/n)e⁻² from (6):

n = 4: 0.8333; long-row form 0.7970
n = 5: 0.8000; long-row form 0.8105
n = 6: 0.8222; long-row form 0.8196
n = 8: 0.8310; long-row form 0.8308
n = 12: 0.8421; long-row form 0.8421
n = 20: 0.8511; long-row form 0.8511

Every row with n ≥ 4 jams below the chain value. Reason: by (6), V exceeds n e⁻² by at least 2e⁻² − 2^(n+1)/(n+1)!. At n = 4 the two terms are 0.2707 and 0.2667, and the second falls as n grows.

The ends cause the difference. Vacancy probabilities (11) in a jammed row of 20 sites:

site 1: 0.3679
site 2: 0
site 3: 0.1839
site 4: 0.1226
site 10: 0.1353

Site 2 is filled in every jammed row: g(1) = 1 − s vanishes at s = 1. Directly: if site 2 were vacant, site 1 would be vacant too, since site 1 has no other partner. The pair could then still fill.

A time example: take an assumed rate k = 0.5 s⁻¹ and t = 3 s, so kt = 1.50. The model row of 8 sites has θ = 0.7475. The chain has θ = 0.7885.

Mean field replaces the probability of a vacant pair by P(1)². For the chain this gives dP(1)/dτ = −2P(1)², so P(1) = 1/(1 + 2τ) → 0 and there is no jamming. The solution of section 2 has P(2) = exp(−τ) P(1) instead. Vacant pairs die out while single vacancies survive.

5. WHAT EACH ROUTE ASSUMES

Both routes:
- The rules of section 1, including an initially empty surface, immobile atoms and no desorption.
- The same k for every vacant pair, whatever its surroundings.
- No loops in the network of sites. Rows, chains and Bethe lattices satisfy this. The square lattice does not, so 8/9 is the result for the tree with z = 4 and is not derived here for the square lattice.
- k may depend on time if it is common to all bonds. Then τ = ∫ k dt, and the jamming values hold if this integral diverges.

Route A:
- Rates that depend on the present occupation alone. This gives (4) and (7).
- Equal k on all bonds of a row, needed to merge the positions into one Q(m).
- Absence of loops enters through the count b(m) and the distinct outer sites.
- On the infinite tree, uniqueness of the solution with values in [0, 1], shown in A5.
- For rows it yields the sum over sites, not the profile p(i).

Route B:
- Independent clocks on the bonds.
- Absence of loops enters through the independence of the branches around a vacant site.
- Equal k enters through the common variable s. If each bond had its own k, (9) would still hold with that bond's density of first ticks, but (10) would change.
- On the infinite tree, fading influence of distant sites, shown in B5.
- It yields the profile p(i) first and the coverage by summation.